\section*{Thermal-Field Emission Through a Triangular Barrier from the Saddle-Point Energy}

\section{What is being counted}

\textbf{Q.} An electrode faces an insulator under a field. Some electrons go over the barrier by heat, some tunnel from the Fermi level. Why should anything between the two need its own formula?

\textbf{A.} Because an electron may first be thermally excited part of the way and then tunnel through the thinner upper part of the barrier. Whether this route wins has to be calculated. Put the Fermi level at zero energy and let the insulator occupy $x>0$, with
\begin{equation}
V(x)=\phi-eFx ,\qquad e>0,\quad F>0 .
\end{equation}
The force on an electron is $+eF$, away from the electrode. The insulator has one parabolic band of mass $m$. For now there is no image force, there are no traps, and the film is thick enough for the electron to emerge inside it.

\textbf{Q.} The electrode has a different mass. Which one belongs in the current?

\textbf{A.} Let the wave vector $\mathbf k$ parallel to the interface be conserved. At total energy $E$ the decay constant $\kappa$ in the insulator obeys
\begin{equation}
\frac{\hbar^2\kappa^2}{2m}=V(x)+\frac{\hbar^2k^2}{2m}-E=V(x)-W,\qquad W=E-\frac{\hbar^2k^2}{2m}.
\end{equation}
The transmission $D$ thus depends on $W$, the energy of normal motion in the barrier. The normal velocity in the electrode cancels its one-dimensional density of states, leaving $dE/(2\pi\hbar)$ for each $\mathbf k$ and spin. At fixed $\mathbf k$, $dE=dW$, so
\begin{equation}
J=2e\int\frac{dW}{2\pi\hbar}\,D(W)\int\frac{d^2k}{(2\pi)^2}\,
\frac{1}{1+e^{(W+\hbar^2k^2/2m)/kT}} .
\end{equation}
In $kT$, $k$ is Boltzmann's constant. With $\varepsilon=\hbar^2k^2/2m$, $d^2k=2\pi k\,dk=2\pi m\,d\varepsilon/\hbar^2$, and the inner integral is
\begin{equation}
\frac{m}{2\pi\hbar^2}\int_0^\infty\frac{d\varepsilon}{1+e^{(W+\varepsilon)/kT}}
=\frac{m\,kT}{2\pi\hbar^2}\ln\!\left(1+e^{-W/kT}\right).
\end{equation}
Hence
\begin{equation}
J=\frac{e\,m\,kT}{2\pi^2\hbar^3}\int dW\,\ln\!\left(1+e^{-W/kT}\right)D(W).
\label{eq:J}
\end{equation}
The insulator mass enters, provided the electrode has states at all the $\mathbf k$ that matter. Return flow from the far electrode is dropped, which requires a voltage across the film much larger than $kT/e$.

\section{The competition between heat and tunnelling}

\textbf{Q.} And the transmission?

\textbf{A.} Let $u=\phi-W$ be the depth below the barrier top. The electron emerges at $x=u/eF$. In the WKB approximation, without a matching prefactor, $D=e^{-S}$ with
\begin{align}
S(u)&=\frac{2}{\hbar}\int_0^{u/eF}\sqrt{2m(u-eFx)}\,dx
=\frac{2\sqrt{2m}}{\hbar eF}\int_0^u y^{1/2}\,dy \notag\\
&=Bu^{3/2},\qquad B=\frac{4\sqrt{2m}}{3\hbar eF},
\end{align}
where $y=u-eFx$ was substituted. Several $kT$ above the Fermi level, $\ln(1+e^{-W/kT})\simeq e^{-W/kT}$. Since $W=\phi-u$, the integrand becomes $e^{g(u)}$ with
\begin{equation}
g(u)=-\frac{\phi}{kT}+\frac{u}{kT}-Bu^{3/2}.
\end{equation}
Going deeper gives more electrons, through the second term, but a thicker barrier, through the third.

\textbf{Q.} A stationary point could be a minimum. Show me that it is where the current flows.

\textbf{A.} Setting the first derivative to zero,
\begin{equation}
\frac1{kT}=\frac32B\sqrt{u_s}
\;\Rightarrow\;
\sqrt{u_s}=\frac{2}{3BkT}=\frac{\hbar eF}{2\sqrt{2m}\,kT}
\;\Rightarrow\;
u_s=\frac{(\hbar eF)^2}{8m(kT)^2}.
\label{eq:us}
\end{equation}
The second derivative is $g''=-\tfrac34Bu^{-1/2}$. At $u_s$ the stationary condition gives $B=2/(3kT\sqrt{u_s})$, so
\begin{equation}
g''(u_s)=-\frac{1}{2kT\,u_s}<0 .
\end{equation}
It is a maximum along real energies. Along $u_s+i\eta$ the quadratic term changes sign, which is why it is called a saddle point. Near the peak the emitted electrons have an energy variance $-1/g''=2kTu_s$.

\textbf{Q.} Then what is the exponent?

\textbf{A.} From the same expression for $B$, $Bu_s^{3/2}=2u_s/(3kT)$. Tunnelling takes back two thirds of the thermal gain $u_s/kT$, and one third survives:
\begin{equation}
g(u_s)=-\frac{\phi}{kT}+\frac{u_s}{3kT}
=-\frac{\phi}{kT}+\frac{(\hbar eF)^2}{24m(kT)^3}.
\label{eq:exponent}
\end{equation}
I call the second term $C$, so that $u_s=3C\,kT$.

\section{The prefactor and its error}

\textbf{Q.} You have the height of a peak, not a current. How good is the Gaussian integral?

\textbf{A.} Write $u=u_s(1+t)^2$. Since $u_s/kT=3C$ and $Bu_s^{3/2}=2C$,
\begin{align}
\frac{u}{kT}-Bu^{3/2}&=3C(1+t)^2-2C(1+t)^3\notag\\
&=C\left[3+6t+3t^2-2-6t-6t^2-2t^3\right]\notag\\
&=C-C(3t^2+2t^3).
\label{eq:cubic}
\end{align}
With $du=2u_s(1+t)\,dt$, the energy integral is
\begin{equation}
I=2u_se^{C}\int(1+t)\,e^{-3Ct^2}e^{-2Ct^3}\,dt .
\end{equation}
For large $C$ only small $t$ near the peak matters. There $e^{-2Ct^3}$ can be expanded in powers of its exponent, and each term, which carries the factor $e^{-3Ct^2}$, can be integrated over the whole line. (The unexpanded integrand could not, since it grows as $t\to-\infty$.) The leading term is
\begin{equation}
2u_se^C\sqrt{\frac{\pi}{3C}}=2u_se^C\sqrt{\frac{\pi kT}{u_s}}=\sqrt{4\pi kTu_s}\;e^C .
\end{equation}
For the correction, expand $e^{-2Ct^3}=1-2Ct^3+2C^2t^6-\dots$. The Gaussian has variance $1/(6C)$, so $\langle t^4\rangle=3/(36C^2)$ and $\langle t^6\rangle=15/(216C^3)$. Odd powers vanish, and the relative correction is
\begin{equation}
-2C\langle t^4\rangle+2C^2\langle t^6\rangle=-\frac{1}{6C}+\frac{5}{36C}=-\frac1{36C}.
\end{equation}
The next terms are of order $C^{-2}$. Direct integration at $C=40$ gives a correction $1.013$ times this value. Putting the leading term into Eq.~\eqref{eq:J},
\begin{equation}
J\simeq\frac{em(kT)^2}{2\pi^2\hbar^3}\sqrt{\frac{4\pi u_s}{kT}}\;
\exp\!\left[-\frac{\phi}{kT}+\frac{(\hbar eF)^2}{24m(kT)^3}\right].
\label{eq:closed}
\end{equation}

\textbf{Q.} A cube of the temperature looks like an accident of WKB. Can you get it without WKB?

\textbf{A.} For a related quantity, yes. Remove the electrode and let the ramp $V=\phi-fx$, $f=eF$, extend both ways. With $\beta=1/kT$, the thermal density matrix $\rho(x,x';\beta)$ of one particle obeys
\begin{equation}
\frac{\partial\rho}{\partial\beta}=\frac{\hbar^2}{2m}\frac{\partial^2\rho}{\partial x^2}-(\phi-fx)\rho ,
\qquad \rho\to\delta(x-x')\ \text{as}\ \beta\to0 .
\end{equation}
Try
\begin{equation}
\rho=\sqrt{\frac{m}{2\pi\hbar^2\beta}}\exp\!\left[-\frac{m(x-x')^2}{2\hbar^2\beta}-\beta\phi+\frac{\beta f(x+x')}{2}+c\beta^3\right].
\end{equation}
Divided by $\rho$, the left side is
\begin{equation}
-\frac1{2\beta}+\frac{m(x-x')^2}{2\hbar^2\beta^2}-\phi+\frac{f(x+x')}2+3c\beta^2 .
\end{equation}
On the right, $\rho^{-1}\partial_x^2\rho=\partial_x^2\ln\rho+(\partial_x\ln\rho)^2$, with $\partial_x\ln\rho=-m(x-x')/(\hbar^2\beta)+\beta f/2$. This gives
\begin{equation}
-\frac1{2\beta}+\frac{m(x-x')^2}{2\hbar^2\beta^2}-\frac{f(x-x')}{2}+\frac{\hbar^2\beta^2f^2}{8m}-\phi+fx .
\end{equation}
Since $fx-f(x-x')/2=f(x+x')/2$, the two sides agree if $3c=\hbar^2f^2/8m$, that is, $c=\hbar^2f^2/24m$. At $x=x'=0$ the density is the free-particle value times $\exp(-\phi/kT+C)$. The cube comes from integrating $\beta^2$. This is a density on a ramp, not a current from an electrode, so it supports the exponent and says nothing about the prefactor of $J$.

\section{Where the formula stops}

\textbf{Q.} Your exponent grows without limit as the temperature falls. That cannot be right.

\textbf{A.} It is not. Equation~\eqref{eq:us} puts the peak at $W_s=\phi-u_s$ above the Fermi level. When $u_s$ approaches $\phi$, the Boltzmann factor counts electrons below the Fermi level that do not exist. By Eq.~\eqref{eq:cubic}, the exponent at the Fermi level lies below its peak by
\begin{equation}
\Delta=C(3t_F^2+2t_F^3),\qquad t_F=\sqrt{\phi/u_s}-1 .
\end{equation}
The formula needs $W_s>0$ and $\Delta$ well above 1.

Well beyond that limit, most electrons come from near or below the Fermi level, and the current gradually approaches its zero-temperature form. As $T\to0$, $kT\ln(1+e^{-W/kT})$ tends to $-W$ for $W<0$ and to zero for $W>0$. With $w=-W$, expand the action at the Fermi level, $S(\phi+w)\simeq B\phi^{3/2}+w/d$, where $1/d=\tfrac32B\sqrt\phi$. Then
\begin{equation}
J_0\simeq\frac{em}{2\pi^2\hbar^3}e^{-B\phi^{3/2}}\int_0^\infty w\,e^{-w/d}\,dw
=\frac{em\,d^2}{2\pi^2\hbar^3}\,e^{-B\phi^{3/2}},
\end{equation}
which is Fowler--Nordheim emission. It stays finite.

\textbf{Q.} And at low field?

\textbf{A.} The peak moves up to the barrier top, and $C$ falls towards 1. There the WKB transmission and the neglect of the image force become doubtful. The Gaussian lasts a little longer: it matches the WKB integral to 2\% near $C=1$ and is 10\% low at $C=0.17$. Without the image force, emission over the top equals the tunnelling current only near $C=0.04$, and it dominates at lower fields.

\textbf{Q.} What would I see in a measurement if the regime were right?

\textbf{A.} In Eq.~\eqref{eq:closed}, $(kT)^2\propto\beta^{-2}$ and $\sqrt{u_s/kT}\propto\beta^{3/2}$, so the prefactor varies as $\beta^{-1/2}$, while $C\propto\beta^3$. The activation energy at fixed field is therefore
\begin{equation}
-\frac{\partial\ln J}{\partial\beta}=\phi-\frac{3C}{\beta}+\frac1{2\beta}
=W_s+\frac{kT}{2}.
\end{equation}
It gives the height from which electrons tunnel, not the barrier height. At fixed temperature the prefactor is proportional to $F$, so $\ln(J/F)$ is linear in $F^2$, with slope $C/F^2$.

\section{Numbers for a thick hafnium oxide film}

\textbf{Q.} Put in numbers.

\textbf{A.} Take values roughly typical of TiN on HfO$_2$: $\phi=2.0$~eV, $m=0.15\,m_0$, with $F=1.5$~MV/cm, $T=425$~K and a 15~nm film. Then $kT=0.03662$~eV and Eq.~\eqref{eq:us} gives $u_s=1.065$~eV, so
\begin{align}
W_s&=2.000-1.065=0.935\ \text{eV},\\
C&=\frac{1.0652}{3\times0.03662}=9.70,\\
-\frac{\phi}{kT}+C&=-54.61+9.70=-44.91 .
\end{align}
The field is $0.15$~V/nm, so the tunnelling distance at the peak is $1.065/0.15=7.1$~nm. From the Fermi level it would be 13.3~nm, still inside the film. The prefactor $em(kT)^2/2\pi^2\hbar^3$ is $3.256\times10^6$~A/cm$^2$ and the square root is $19.12$:
\begin{equation}
J=3.256\times10^{6}\times19.12\times e^{-44.915}
=1.94\times10^{-12}\ \text{A/cm}^2 ,
\end{equation}
or $1.94\times10^{-8}$~A/m$^2$. Integrating Eq.~\eqref{eq:J} with Fermi statistics and the same WKB transmission gives $1.93\times10^{-12}$~A/cm$^2$.

\textbf{Q.} Does the mixed route really win here?

\textbf{A.} Within this model, yes. At the same field, emission over the top alone gives $6.3\times10^{-18}$~A/cm$^2$, and zero-temperature field emission gives $3.7\times10^{-16}$~A/cm$^2$. The peak is well separated from the Fermi level: $\Delta=4.97$, and the predicted width is 0.279~eV, against 0.277~eV from the full integral. The activation energy from the full integral is 0.954~eV, against $W_s+kT/2=0.953$~eV. That is less than half the barrier height.

\textbf{Q.} Now break it.

\textbf{A.} Change the field and hold everything else fixed. The last column is Eq.~\eqref{eq:closed} divided by the full integral.
\begin{center}
\begin{tabular}{ccc}
$F$ (MV/cm) & $W_s$ (eV) & ratio\\
0.5 & $1.88$ & 1.02\\
1.0 & $1.53$ & 1.01\\
1.5 & $0.93$ & 1.00\\
2.0 & $0.11$ & 1.58\\
3.0 & $-2.26$ & $6.6\times10^4$
\end{tabular}
\end{center}
At 2.0~MV/cm the peak is closer to the Fermi level than its own width, and the closed result is 58\% too high. At 3.0~MV/cm it is useless. The zero-temperature formula is much closer there, but still too low by a factor 2.5; at 2.0~MV/cm it is too low by a factor 18. The good ratio at 0.5~MV/cm shows agreement with the WKB integral, not with a real barrier: $u_s$ is only 0.12~eV there. The image force lowers the top by $\sqrt{e^3F/4\pi\epsilon_0\epsilon_r}$ in SI units, where $\epsilon_r$ is the optical permittivity. With $\epsilon_r=4$ this is 0.232~eV at 1.5~MV/cm, hence $0.232/\sqrt3=0.13$~eV at 0.5~MV/cm. The barrier at the supposed peak has gone.

\section{What the model leaves out}

\textbf{Q.} Then the image force must matter at 1.5~MV/cm as well.

\textbf{A.} It multiplies the current by 4.2. Other changes, each made alone at the example's field and temperature, are of similar size. Exact wave matching to an electrode of mass $m_0$ and band depth 5~eV gives a factor 2.0. A two-band dispersion, $\kappa^2=(2m/\hbar^2)v(1-v/E_g)$ with $v=V-W$ and $E_g=5.7$~eV, lowers the action and gives 6.2. This form counts the parallel motion as part of $W$. If the two-band relation holds for the full wave vector instead, $\kappa^2=(2m/\hbar^2)v(1-v/E_g)+k^2$ with $v=V-E$, the factor is 5.2. These factors should not simply be multiplied, since a change of barrier also moves the peak. The inputs matter as much: a barrier lower by 0.1~eV gives a factor 15, and a mass of $0.12\,m_0$ gives 9.9. The absolute current is thus uncertain by orders of magnitude, although the closed result reproduces the full integral of the stated model to better than 1\%.

\textbf{Q.} A gate dielectric is not 15~nm thick, and hafnium oxide is not free of defects.

\textbf{A.} Both objections stand. The barrier, mass, gap and permittivity are rough values for the real materials, and the field is 0.375 of a rough breakdown field of 4~MV/cm. The thickness suits a capacitor test film and is far above that of a modern gate film. At 3~nm and the same field the voltage is only 0.45~V, so electrons near the Fermi level cross the whole film without reaching a triangular exit. The same WKB model then gives a current $8.3\times10^{12}$ times larger, about 16~A/cm$^2$, and Eq.~\eqref{eq:closed} does not apply. Real films can also contain traps, such as oxygen vacancies, which the model leaves out. A Poole--Frenkel estimate with half-filled traps of depth $\phi_t$ (the Fermi level at the trap level) and a contact that supplies any current required is
\begin{equation}
J_{\rm PF}=e\mu N_cF\exp\!\left[-\frac{\phi_t-2\times0.232\ \text{eV}}{kT}\right].
\end{equation}
With a chosen mobility $\mu=1$~cm$^2$/Vs and band density of states $N_c=2.46\times10^{18}$~cm$^{-3}$, it equals the calculated emission current at $\phi_t=1.94$~eV. This $N_c$ uses the tunnelling mass $0.15\,m_0$, which need not be the band-edge mass; a mass $m_0$ in $N_c$ alone would raise it 17-fold and move this depth to 2.04~eV. For traps at 1.5~eV it would be larger by $e^{0.439/0.03662}\approx1.6\times10^5$. The contact may not supply that much, while nearly full traps would release more electrons, so this is only a rough guide to trap conduction. It is enough to show that $10^{-12}$~A/cm$^2$ describes an ideal trap-free film and should not be used to predict measured leakage.

\textbf{Q.} So when may I use the exponent to read a barrier height from data?

\textbf{A.} Only when the emission peak lies clearly between the Fermi level and the lowered barrier top, the film is thicker than the tunnelling path, and trap conduction has been excluded by separate evidence. In the simple model the activation energy then falls with field as $\phi-u_s$, apart from the small $kT/2$, and $\ln(J/F)$ is linear in $F^2$. A real barrier follows these rules only roughly. Include both the image force and the two-band dispersion in the example (first form; the second gives nearly the same fits), and vary the field from 1.0 to 1.5~MV/cm. The slope of $\ln(J/F)$ against $F^2$ then rises by about a quarter. A straight-line fit to it returns $\phi=1.95$~eV and $m=0.13\,m_0$, while a fit to the activation energy returns 2.20~eV and $0.105\,m_0$. The inputs were 2.0~eV and $0.15\,m_0$. In this example the barrier can thus be read to about 0.2~eV, and the mass only to about 30\%. The numerical output below gives the other values of the worked example.

\section*{Numbers as computed}
\begin{verbatim}
Barrier height phi: 2.00 eV
Insulator mass: 0.15 m0
Field: 1.50 MV/cm
Temperature: 425 K
Thermal energy kT: 0.03662 eV
Film thickness: 15.0 nm
Peak depth below barrier top u_s: 1.0652 eV
Peak energy above Fermi level W_s: 0.9348 eV
Predicted energy width (std. dev.): 0.2793 eV
Width from full integral: 0.2767 eV
Tunnelling distance at peak: 7.10 nm
Tunnelling distance at Fermi level: 13.33 nm
phi/kT: 54.609
Field term C: 9.6950
Total exponent -phi/kT + C: -44.915
Barrier action at peak: 19.390
Airy-state thermal density, log gain: 9.6950
Exponent drop from peak to Fermi level: 4.971
Gaussian correction 1/(36C): 0.287 %
Scaled Gaussian correction at C=40 (limit 1): 1.0126
Prefactor e m (kT)^2/(2 pi^2 hbar^3): 3.2559e+06 A/cm2
Factor sqrt(4 pi u_s/kT): 19.118
J, closed result: 1.9409e-12 A/cm2
J, full integral: 1.9334e-12 A/cm2
J, thermionic only: 6.253e-18 A/cm2
J, zero-temperature field emission: 3.677e-16 A/cm2
Activation energy, full integral: 0.9536 eV
Activation energy, W_s + kT/2: 0.9531 eV
F^2 d ln(J/F)/d(F^2), full integral: 9.6848
Scan 0.5 MV/cm: W_s = 1.882 eV, closed/full = 1.02
Scan 1.0 MV/cm: W_s = 1.527 eV, closed/full = 1.008
Scan 1.5 MV/cm: W_s = 0.935 eV, closed/full = 1.004
Scan 2.0 MV/cm: W_s = 0.106 eV, closed/full = 1.581
Scan 3.0 MV/cm: W_s = -2.261 eV, closed/full = 6.631e+04
Electrode band depth used: 5.0 eV
Current factor, exact wave matching: 1.974
Optical permittivity used: 4.0
Image-force lowering of barrier top: 0.232 eV
Current factor, image force: 4.20
Band gap used: 5.7 eV
Current factor, two-band dispersion: 6.23
Current factor, 15 nm film: 1.0000
Current factor, 3 nm film at same field: 8.35e+12
Current factor, barrier lower by 0.1 eV: 15.32
Current factor, mass 0.12 m0: 9.92
Rough breakdown field used: 4.0 MV/cm
Field / breakdown field: 0.375
Trap-conduction mobility used: 1.0 cm2/Vs
Band density of states: 2.458e+18 cm^-3
Trap depth for equal Poole-Frenkel current: 1.939 eV
\end{verbatim}
